# Layer mismatch in La2CuO4 and its partial relief by holes

**Why does a tolerance factor below one in layered La2CuO4 imply compressed CuO2 planes and stretched La-O layers, and why does hole doping relieve this mismatch?**

**Two layers, one lattice constant**

La2CuO4 is a stack of CuO2 sheets separated by rock-salt La-O layers, with two La-O layers per sheet. All layers are first treated as flat. The layers are bonded to one another and repeat in step, so they share one in-plane lattice constant \(a\). Left to itself, each kind of layer would choose its own.

In the CuO2 sheet, Cu atoms sit at the corners of a square of side \(a\) and O atoms at the midpoints of its edges. The Cu-O bond has length \(a/2\). If its natural length is \(d_P\), the free sheet prefers

\[
a_P=2d_P .
\]

In an La-O layer, each La has four O neighbours displaced horizontally by \((\pm a/2,\pm a/2)\). With La and O taken to be at the same height, the bond length is \(a/\sqrt2\). If the natural length is \(d_R\), the free layer prefers

\[
a_R=\sqrt2\,d_R .
\]

Writing the natural bond lengths as sums of ionic radii gives the tolerance factor

\[
t=\frac{r_{\rm La}+r_{\rm O}}{\sqrt2\,(r_{\rm Cu}+r_{\rm O})}
=\frac{d_R}{\sqrt2\,d_P}=\frac{a_R}{a_P}.
\]

Thus \(t<1\) says that the free La-O layer is smaller than the free CuO2 sheet. To turn this into a statement about strain, let \(E_P(a)\) and \(E_R(a)\) be the energies of the two kinds of layer, and assume that each has a single well: it falls as \(a\) rises towards the preferred value and rises beyond it. For \(a\) below \(a_R\), both energies fall as \(a\) grows. For \(a\) above \(a_P\), both rise. At \(a_R\) itself the La-O energy is stationary while the sheet still gains by expanding; at \(a_P\) the sheet is stationary while the La-O layers gain by shrinking. The minimum of the sum therefore satisfies

\[
a_R<a^*<a_P .
\]

The sheet is compressed and the La-O layers are stretched. This argument needs a shared lattice constant, flat layers and single-well energies, but not Hooke's law. For \(t>1\) the order of the two preferred lengths is reversed, and so are both strains.

**How the mismatch is divided**

The sizes of the strains depend on stiffness. Let \(k_P\) and \(k_R\) be the spring constants of the Cu-O and La-O bonds. One formula unit contains four in-plane Cu-O bonds and, in its two La-O layers, eight in-layer La-O bonds:

\[
E=4\cdot\frac{k_P}{2}\left(\frac a2-d_P\right)^2
+8\cdot\frac{k_R}{2}\left(\frac a{\sqrt2}-d_R\right)^2 .
\]

Since \(a/2-d_P=(a-a_P)/2\) and \(a/\sqrt2-d_R=(a-a_R)/\sqrt2\), this becomes

\[
E=\frac{K_P}{2}(a-a_P)^2+\frac{K_R}{2}(a-a_R)^2,
\qquad K_P=k_P,\quad K_R=4k_R .
\]

Setting \(dE/da=0\) gives a balance of forces,

\[
K_P(a_P-a^*)=K_R(a^*-a_R),
\qquad
a^*=\frac{K_Pa_P+K_Ra_R}{K_P+K_R}.
\]

Subtracting each preferred length, dividing by it, and using \(a_R=ta_P\) gives the strains

\[
\varepsilon_P=\frac{a^*-a_P}{a_P}=-\frac{K_R(1-t)}{K_P+K_R},
\qquad
\varepsilon_R=\frac{a^*-a_R}{a_R}=\frac{K_P(1-t)}{t(K_P+K_R)} .
\]

The softer component takes more of the misfit. If \(K_R\gg K_P\), the sheet is forced to the La-O size; if \(K_P\gg K_R\), the La-O layers stretch to the sheet's size.

**Why removing electrons shrinks the sheet**

The highest occupied states of the sheet are antibonding combinations of a Cu \(d_{x^2-y^2}\) orbital and O \(p\) orbitals pointing along the bonds. Electrons in such states push the bonded atoms apart, so removing them lets the bonds shorten.

To find the size of the effect, put the O level at zero and the Cu level at \(\Delta\), and let \(\tau\) be the Cu-O hopping energy. With a suitable choice of orbital phases, Cu couples to the two O orbitals of the cell by \(2\tau\sin(k_xa/2)\) and \(2\tau\sin(k_ya/2)\). The band energies that involve Cu obey

\[
\varepsilon(\varepsilon-\Delta)=4\tau^2s,\qquad
s=\sin^2\frac{k_xa}{2}+\sin^2\frac{k_ya}{2},
\]

whose upper, antibonding root is

\[
\varepsilon=\frac\Delta2+\sqrt{\frac{\Delta^2}{4}+4\tau^2s}.
\]

Undoped, this band holds one electron per Cu and is half full. Replacing each \(k_ia\) by \(\pi-k_ia\) turns \(s\) into \(2-s\), so half the states lie below \(s=1\). The chemical potential at zero temperature is therefore

\[
\mu=\frac\Delta2+\sqrt{\frac{\Delta^2}{4}+4\tau^2}.
\]

Take \(\tau\propto a^{-7/2}\), a usual scaling for hopping between \(p\) and \(d\) orbitals, and hold the site levels fixed. Then \(d\tau/da=-7\tau/(2a)\), and

\[
\mu'(a)=\frac{4\tau\,(d\tau/da)}{\sqrt{\Delta^2/4+4\tau^2}}
=-\frac{14\tau^2}{a\sqrt{\Delta^2/4+4\tau^2}}<0 .
\]

Let \(x\) be the number of holes per Cu. Removing an electron changes the energy by \(-\mu\), so

\[
\frac{\partial E}{\partial x}=-\mu,\qquad
\frac{\partial^2E}{\partial a\,\partial x}=-\frac{\partial\mu}{\partial a}>0 .
\]

Each hole adds a slope that favours smaller \(a\). Let \(K_P\) be the full stiffness of the undoped sheet, electrons included. To first order in \(x\), the free sheet obeys \(K_P\,\delta a-x\mu'(a_P)=0\). In the bonded stack the La-O layers resist as well, and the slope is taken at \(a^*\). Hence

\[
\frac{da_P}{dx}=\frac{\mu'(a_P)}{K_P},\qquad
\frac{da^*}{dx}=\frac{\mu'(a^*)}{K_P+K_R}.
\]

Both are negative. The La-O stretch \(a^*-a_R\) falls because \(a^*\) moves towards the fixed \(a_R\). The compression \(a_P-a^*\) falls if the free sheet shrinks faster than the stack, which requires

\[
\frac{|\mu'(a_P)|}{K_P}>\frac{|\mu'(a^*)|}{K_P+K_R}.
\]

The doped sheet is then smaller in absolute size, yet less compressed relative to the size it now prefers.

The sign depends on the kind of state emptied. The bonding root has a minus sign before the square root, so its energy rises with \(a\), and holes there would expand the sheet. Electrons added to the antibonding band also expand it. Minimizing the energy with 0.15 electrons per Cu removed near the middle of the bonding band, or with 0.15 added to the antibonding band, gave an expansion in both cases. Holes near the top of the bonding band, where \(s\) is close to zero, act in the same direction but more weakly.

**Numbers for La2CuO4**

Rough radii are 0.12 nm for La, 0.14 nm for O and 0.057 nm for Cu with four neighbours in a square. They give

\[
a_P=2(0.197)=0.394\ {\rm nm},\qquad
a_R=\sqrt2\,(0.260)=0.368\ {\rm nm},\qquad t=0.933 .
\]

The square-planar Cu radius is used because the four short in-plane bonds set \(a\). An octahedral radius of 0.073 nm, which also averages over the two long bonds to the apical oxygens, would give \(t=0.863\). Both values lie below one, but they differ by about as much as \(1-t\) itself, so the size of the mismatch is uncertain by a factor of about two. Small changes in \(t\) below are meaningful only as comparisons made with one fixed set of radii.

Round stiffnesses \(k_P=1200\) and \(k_R=250\ {\rm eV/nm^2}\) give \(K_P=1200\) and \(K_R=1000\ {\rm eV/nm^2}\). Then

\[
a^*=\frac{1200(0.3940)+1000(0.3677)}{2200}=0.382\ {\rm nm},
\]

with strains of \(-3.0\%\) in the sheet and \(+3.9\%\) in the La-O layers. Spreading the sheet's force over its repeat height \(c/2\), with \(c=1.32\) nm, gives the in-plane pressure

\[
p=-\frac{1}{c/2}\frac{dE_P}{d(a^2)}
=\frac{K_P(a_P-a^*)}{a^*c}\approx4.6\ {\rm GPa}.
\]

For the electrons, take \(\Delta=3.5\) eV and \(\tau=1.3\) eV at \(a_P\). Then

\[
\mu'(a_P)=-\frac{14(1.3)^2}{0.394\sqrt{1.75^2+4(1.3)^2}}
=-19.2\ {\rm eV/nm}.
\]

At the shorter \(a^*\) the hopping is larger and the slope is \(-22.7\) eV/nm. The free sheet therefore shrinks by \(19.2/1200=0.0160\) nm per hole, and the stack by \(22.7/2200=0.0103\) nm per hole. The condition for relief of the compression is met. Direct O-O hopping has been left out; a value of 0.65 eV, scaling as \(a^{-2}\), changes these slopes by up to about 10% and leaves the condition met.

At \(x=0.15\), with the La-O size held fixed, full minimization gives these changes:

- The sheet's compression falls from 0.0120 to 0.0111 nm, a relief of 7%.
- The La-O stretch falls from 0.0143 to 0.0128 nm, a relief of 11%.
- The tolerance factor rises from 0.933 to 0.939.

The relief is partial, and its size depends on the radii. With the octahedral Cu radius, and the same hopping energy at the new \(a_P\), the compression is relieved by only about 2% and the stretch by about 5%. For the square-planar radius, extrapolated linearly, cancelling the mismatch would take \(0.0263\times1200/19.2\approx1.6\) holes per Cu, more than the one antibonding electron per Cu that is available.

If the dopant is Sr, its size helps too. With Sr larger than La by roughly 0.01 nm, and a fraction \(x/2\) of the La sites replaced, \(a_R\) grows by \(\sqrt2(0.075)(0.01)=0.0011\) nm. The holes shorten \(a_P\) by 0.0024 nm. Together they remove about 13% of the original 0.0263 nm mismatch, with the holes supplying the larger part.

**When the sheet buckles**

A compressed sheet can keep its bonds longer by moving oxygen out of the plane. If each bond tilts by a small angle \(\phi\), its length is

\[
\ell=\frac{a}{2\cos\phi}\approx\frac a2\left(1+\frac{\phi^2}{2}\right).
\]

Suppose that the sheet energy depends on bond length alone, apart from a bending cost \(G\phi^2/2\) per formula unit. The sheet then behaves as if its lattice constant were \(2\ell=a+a\phi^2/2\), and

\[
E_P(\phi)-E_P(0)\approx\frac{\phi^2}{2}\left[G+a\,E_P'(a)\right].
\]

At equilibrium \(E_P'(a^*)=-K_R(a^*-a_R)\). The flat sheet is locally stable if

\[
G>G_c=a^*K_R(a^*-a_R).
\]

The threshold is 5.5 eV/rad² undoped and 4.9 eV/rad² at \(x=0.15\), so holes also weaken the drive to buckle. At the undoped \(a^*\), restoring the full natural bond length would need a tilt of \(\arccos(0.382/0.394)\approx14^\circ\). Smaller tilts help little: with \(a\) relaxed, a tilt of \(5^\circ\) leaves the bonds compressed by 2.9%, against 3.0% in the flat sheet, while the footprint is compressed by 3.2%. The bond strain falls to half the footprint strain only near \(12^\circ\). For tilts of a few degrees, as in the real crystal, the bonds themselves remain compressed.

**How firm is the electronic argument?**

Undoped La2CuO4 is an insulator in which repulsion between holes on Cu matters, not the half-filled metal of the band model. In general, the inward force of a hole is the rate at which the energy needed to add it rises with \(a\). This can be found for one Cu and its four O neighbours by diagonalizing the states with one and two holes. With a Cu repulsion of 8 eV, the second hole is only 20% on Cu, yet it pulls inward with 27 eV/nm, against 23 eV/nm in the band model. A larger cluster with shared oxygens, Cu4O12, gives 24% on Cu and 29 eV/nm. In these small clusters, correlation moves the hole largely to oxygen without reversing the force.

The assumption of fixed site levels is weaker. A hole in the sheet is balanced by a dopant with one less positive charge on an La site. For point ions, with \(c\) and the fractional heights held fixed, this exchange gives an outward force of 52 eV/nm. Unscreened, that would overwhelm the covalent pull. A rough electronic dielectric constant of 5 reduces it to 10 eV/nm, and adding this in full to the cluster value leaves 17 eV/nm inward. At \(a^*\) the force stays inward in this estimate if the dielectric constant exceeds \(52/27\approx1.9\). If the same point-ion force is also assigned to the free sheet, relief of the sheet's compression asks for more, about 2.6, because the free sheet must still shrink faster than the stack. That figure holds for the cluster force and the square-planar radius. The band force raises it to 3.5, and the octahedral radius raises it to 3.9 (cluster) or 5.9 (band), so in the last case a dielectric constant of 5 would not relieve the compression. The point-ion force depends on holding \(c\) fixed: if \(c\) changed with \(a\) so as to keep the cell volume constant, it would point inward, at about 45 eV/nm unscreened. Both values assume fractional heights 0.36 for La and 0.18 for apical O; heights of 0.361 and 0.184 with \(c=1.313\) nm change them to 55 and 39 eV/nm. The estimate omits short-range repulsion, and part of the same force may already be contained in the dopant's ionic radius, so it measures the uncertainty and does not prove the sign.

An empirical scale comes from the bond-valence rule, in which a bond's valence varies as \(e^{-d/B}\) with \(B=0.037\) nm. If four equal bonds carry the whole increase from valence 2 to \(2+x\), then \(\delta a_P=-2B\ln(1+x/2)=-0.0054\) nm at \(x=0.15\). The direction is the same, and the size is about twice that of the band model.

**Beside the real crystal**

The measured in-plane lattice constant is roughly 0.38 nm, close to the model's, but round stiffnesses make this a check of scale only. It decreases on Sr doping although Sr is larger than La, which is consistent with contraction by holes. The real crystal breaks the assumption of flat layers in two ways. At room temperature the undoped compound has tilted CuO6 octahedra. In addition, La and apical O differ in height by about \(h=0.053\) nm, so the preferred size becomes \(\sqrt{2(d_R^2-h^2)}\). This lowers \(a_R\) by 0.0077 nm and enlarges the mismatch by about 29%; the figure is sensitive to the heights used, and \(h=0.059\) nm would give 37%.

Two further corrections leave the signs of both strains unchanged. Morse bonds of the same initial stiffness, with range parameter 20 nm⁻¹, harden in compression and soften in tension. They raise \(a^*\) by 0.0031 nm, which removes about a quarter of the sheet's compression and adds to the La-O stretch. If La-O bonds expand thermally faster than Cu-O bonds by an assumed \(10^{-5}\) per kelvin, cooling by 300 K lowers \(t\) by 0.003, about 4% of \(1-t\). The strain percentages are therefore estimates for this model, not predictions for the real crystal.

## Computed values

```
Rough radii La, O, Cu square, Cu octahedral: 0.12 0.14 0.057 0.073 nm
Chosen bond stiffness Cu-O, La-O: 1200.0 250.0 eV/nm^2
Layer stiffness K_P, K_R: 1200.0 1000.0 eV/nm^2
Chosen charge-transfer energy, hopping, Cu repulsion: 3.5 1.3 8.0 eV
Rough c axis: 1.32 nm; z(La), z(apical O): 0.36 0.18
Natural Cu-O bond: 0.1970 nm
Natural La-O bond: 0.2600 nm
Free CuO2 lattice constant a_P: 0.3940 nm
Free La-O lattice constant a_R: 0.3677 nm
Tolerance factor, square-planar Cu radius: 0.9332
Tolerance factor, octahedral Cu radius: 0.8631
Shared lattice constant, undoped: 0.3820 nm
CuO2 strain, undoped: -3.03 %
La-O strain, undoped: 3.90 %
Compressive pressure in plane slab: 4.56 GPa
dmu/da at a_P: -19.16 eV/nm
dmu/da at shared lattice constant: -22.71 eV/nm
da_P/dx from minimization: -0.01597 nm per hole
da_shared/dx from minimization: -0.01032 nm per hole
Example doping x: 0.15 holes per Cu
Free CuO2 lattice constant, doped: 0.39157 nm
Shared lattice constant, doped: 0.38049 nm
Tolerance factor, doped, holes only: 0.9390
Plane compression a_P-a, undoped: 0.01196 nm
Plane compression a_P-a, doped: 0.01108 nm
La-O stretch a-a_R, undoped: 0.01435 nm
La-O stretch a-a_R, doped: 0.01280 nm
Plane compression relieved: 7.3 %
La-O stretch relieved: 10.8 %
Linear hole count to cancel mismatch: 1.65 per Cu
Buckling threshold, undoped: 5.48 eV/rad^2
Buckling threshold, doped: 4.87 eV/rad^2
Bond tilt restoring full Cu-O length: 14.2 degrees
Shared-a shift from Morse bonds (alpha 20/nm): 0.00313 nm
La/apical-O height offset: 0.0528 nm
a_R shift from that offset: -0.00766 nm
Rough Sr minus La radius: 0.010 nm
a_R shift from Sr size at x: 0.00106 nm
Free-plane shift from holes at x: -0.00243 nm
Bond-valence length parameter: 0.037 nm
Bond-valence estimate of a_P shift: -0.00535 nm
Rough La-O minus Cu-O expansion: 1e-05 1/K
Fall of t on cooling by 300 K: 0.0028
Inward hole force, band model: 22.71 eV/nm
Inward hole force, correlated plaquette: 27.43 eV/nm
Cu share of second hole: 0.200
Omitted point-ion force, bare (+ inward): -52.04 eV/nm
Rough electronic dielectric constant: 5.0
Omitted point-ion force, screened: -10.41 eV/nm
Correlated plus screened force: 17.02 eV/nm
Computed rock-salt Madelung constant: 1.747565
```
